\appendix
\section{How near-resonant charge exchange responds to changed conditions}

\subsection{Question}

A singly charged metal ion A$^+$ crosses the sheath of an ionised sputter-deposition plasma and meets a neutral atom B of another metal. The electron may pass over:
\begin{equation}
\mathrm{A}^+ + \mathrm{B} \longrightarrow \mathrm{A} + \mathrm{B}^+ .
\end{equation}
The two channels differ in energy by a small defect $\Delta E$. How does the exchange probability respond, in sign and size, when one of the following is changed and everything else is held fixed?
\begin{enumerate}
\item The sheath voltage is made four times as large.
\item The energy defect is doubled.
\item The decay constant of the coupling is lowered by one quarter.
\item The mass of the ion is doubled, or the mass of the neutral atom is doubled.
\item The strength of the coupling is doubled at every distance.
\item The impact parameter is raised from zero to half the transition distance.
\end{enumerate}
The pair is a model system, and the answers below are those of the model.

\subsection{The two-state result}

Let state 1 be A$^+$ + B and state 2 be A + B$^+$. In this diabatic basis the curves are parallel and the coupling is exponential in the distance $R$:
\begin{equation}
H=\begin{pmatrix}\Delta E/2 & V\\ V & -\Delta E/2\end{pmatrix},\qquad V(R)=A\,e^{-\gamma R},\quad A>0 .
\label{eq:H}
\end{equation}
The nuclei move classically on one path common to both states, and $R$ changes uniformly at the radial speed $v_r$ while the pair crosses the transition zone.

\paragraph{Where transitions occur.} Define the transition distance $R_c$ by
\begin{equation}
V(R_c)=\frac{|\Delta E|}{2},\qquad R_c=\frac{1}{\gamma}\ln\frac{A}{|\Delta E|/2}.
\label{eq:Rc}
\end{equation}
Put $t=0$ at $R_c$ on the way in, and let $\tau=1/(\gamma v_r)$ and $s=t/\tau$. Then $V/V(R_c)=e^{s}$. The eigenstates of $H$ are rotated from the diabatic states by an angle $\theta$ with $\tan 2\theta=e^{s}$ (for $\Delta E>0$; the other sign exchanges the labels). They are coupled by the rate of rotation
\begin{equation}
\frac{d\theta}{dt}=\frac{1}{4\tau\cosh s}.
\end{equation}
This rate peaks at $s=0$, that is at $R_c$, and falls to half its peak at a distance $|s|/\gamma$ with $\cosh s=2$ on either side. Transitions between the eigenstates are localised there.

\paragraph{The way in.} With $z=V\tau/\hbar$ and $\delta=\Delta E\,\tau/(2\hbar)$ the Schr\"odinger equation for the amplitudes reads
\begin{equation}
i z\frac{dc_1}{dz}=\delta c_1+z c_2,\qquad i z\frac{dc_2}{dz}=-\delta c_2+z c_1 .
\label{eq:ode}
\end{equation}
The solution that starts in state 1 is
\begin{equation}
c_1=N\sqrt z\,J_{-1/2-i\delta}(z),\qquad c_2=-iN\sqrt z\,J_{1/2-i\delta}(z).
\label{eq:bessel}
\end{equation}
For $z\to0$ the amplitude $c_2$ vanishes and $|c_1|^2/N^2\to 2/|\Gamma(1/2-i\delta)|^2$. Since $|\Gamma(1/2-i\delta)|^2=\pi/\cosh\pi\delta$, normalisation requires $N^2=\pi/(2\cosh\pi\delta)$. At large $z$ the asymptotic form of the Bessel functions gives
\begin{equation}
c_1\to N\sqrt{\tfrac{2}{\pi}}\cos\!\left(z+\tfrac{i\pi\delta}{2}\right),\qquad
c_2\to -iN\sqrt{\tfrac{2}{\pi}}\sin\!\left(z+\tfrac{i\pi\delta}{2}\right).
\end{equation}
The solution that starts in state 2 follows by exchanging the labels and reversing the sign of $\delta$.

\paragraph{The way out.} Let the columns of a matrix $M$ hold these two solutions at closest approach, where $z=z_m$. Because $H$ is real, symmetric and even in time about closest approach, the propagator of the way out is the transpose $M^{T}$. The amplitude for exchange is therefore
\begin{equation}
(M^{T}M)_{21}=M_{12}M_{11}+M_{22}M_{21}=-i\,\frac{\sin 2z_m}{\cosh\pi\delta}.
\end{equation}
Here $2z_m=\hbar^{-1}\!\int V\,dt=\Phi$, taken over the whole collision. Deep inside $R_c$, where $V\gg|\Delta E|$, the defect can be dropped from $H$. What remains commutes with itself at different times, so non-uniform motion there alters $\Phi$ and nothing else. The probability is
\begin{equation}
P_\Phi=\frac{\sin^2\Phi}{\cosh^2\pi\delta}.
\end{equation}
When a spread of collision conditions distributes $\Phi$ evenly over its period, $\sin^2\Phi$ averages to $1/2$, and
\begin{equation}
\boxed{\,P=\tfrac12\operatorname{sech}^2 u,\qquad u=\frac{\pi|\Delta E|}{2\hbar\gamma v_r}\,}
\label{eq:P}
\end{equation}
This is the phase-averaged Demkov (Rosen--Zener) formula. At $u\to0$ it gives the resonant value $1/2$. At large $u$ it becomes the adiabatic Massey exponential $P\to 2e^{-2u}=2\exp[-\pi|\Delta E|/(\hbar\gamma v_r)]$.

The premises are two states, parallel curves, an exponential coupling, a common path with uniform radial motion near $R_c$, a closest approach at which $z_m$ is large compared with 1 and with $\delta^2$, and an even spread of $\Phi$.

\subsection{The reference collision}

The ion starts at rest, falls through the sheath voltage $U$ without a collision, and strikes a neutral atom at rest. The relative speed is then
\begin{equation}
v=\sqrt{\frac{2eU}{m_{\mathrm A}}}.
\label{eq:v}
\end{equation}
The interaction energies near $R_c$ are taken as small compared with the kinetic energy of relative motion. Conservation of angular momentum then gives, for impact parameter $b<R_c$,
\begin{equation}
v_r=v\sqrt{1-b^2/R_c^2}.
\label{eq:vr}
\end{equation}
The sheath voltage is 50 V. The assumed parameters of the model are an ion mass of 60 amu, a defect $|\Delta E|$ of 0.06 eV, a decay constant $\gamma$ of 12 nm$^{-1}$ and a coupling prefactor $A$ of 30 eV. The reference collision is head-on, $b=0$, so $v_r=v$.

These inputs give a speed of 12.7 km/s and a transition distance of 0.576 nm. The energy $\hbar\gamma v$ is 0.100 eV, so that $u_0=$ 0.941 and $P_0=$ 0.229.

\subsection{Prediction by reasoning}

Combining Eqs.~(\ref{eq:P}) and (\ref{eq:v}) for a head-on collision,
\begin{equation}
u=\frac{\pi|\Delta E|}{2\hbar\gamma}\sqrt{\frac{m_{\mathrm A}}{2eU}} .
\label{eq:scaling}
\end{equation}
Since $P$ falls as $u$ rises, the responses to changes 1 to 5 can be read in sign from this expression. For change 6 the sign follows from Eq.~(\ref{eq:P}) with the radial speed of Eq.~(\ref{eq:vr}). The physical content is a comparison of two times: the time $\tau$ in which the coupling grows by a factor $e$, and the time $\hbar/|\Delta E|$ in which the two channels get out of step. A slower growth of the coupling lets the system follow its eigenstate and return to the channel from which it came.

\paragraph{1. Fourfold voltage.} The speed doubles and $u$ is halved, so $P$ rises. The resonant ceiling of $1/2$ limits the gain to a factor below $1/(2P_0)=\cosh^2u_0$, which is 2.18.

\paragraph{2. Doubled defect.} Now $u$ doubles and $P$ falls. In the Massey limit the fall would be a factor $e^{-2u_0}$, here 0.152. The full ratio is
\begin{equation}
\frac{\cosh^2u_0}{\cosh^2 2u_0}=e^{-2u_0}\left(\frac{1+e^{-2u_0}}{1+e^{-4u_0}}\right)^{2},
\end{equation}
and the bracket exceeds 1. The probability must keep a larger share than the Massey factor allows.

\paragraph{3. Lower decay constant.} The coupling reaches further out, which might suggest more exchange. But it also grows more slowly along the path: $u$ is multiplied by $4/3$, and $P$ falls. The shift of $R_c$ has no influence on $v_r$ in a head-on collision.

\paragraph{4. Doubled masses.} At fixed voltage a heavier ion is slower. Doubling $m_{\mathrm A}$ multiplies $u$ by $\sqrt2$, and $P$ falls. Since $4/3<\sqrt2<2$, the fall lies between those of changes 3 and 2. The mass of the neutral atom is absent from Eq.~(\ref{eq:scaling}), so doubling it leaves $P$ as it was.

\paragraph{5. Doubled coupling.} The prefactor $A$ is absent from $u$ as well. A stronger coupling moves the transition zone outwards by $\ln 2/\gamma$, but the coupling at the new $R_c$ is again $|\Delta E|/2$ and grows at the same relative rate. The response of the head-on probability is zero.

\paragraph{6. Larger impact parameter.} At $b=R_c/2$ the radial speed is $\sqrt3/2$ of $v$, so $u$ is multiplied by $2/\sqrt3$ and $P$ falls. As $2/\sqrt3<4/3$, the fall is smaller than that of change 3. If the coupling is then doubled at this fixed $b$, $R_c$ grows, the path crosses it more steeply, and $P$ rises again, though not to $P_0$. A response that was zero for the head-on collision has become positive.

\subsection{Calculation}

For a small change the response follows from the logarithmic derivative of Eq.~(\ref{eq:P}),
\begin{equation}
d\ln P=-2u\tanh u\;d\ln u ,
\end{equation}
and with $u\propto U^{-1/2}$ this gives
\begin{equation}
\frac{d\ln P}{d\ln U}=u\tanh u .
\end{equation}
At the reference point the coefficient is 0.692. A voltage higher by 10\,\% should thus raise $P$ by about 6.92 \%; Eq.~(\ref{eq:P}) evaluated at the new voltage gives 6.56 \%.

The large changes need the ratio
\begin{equation}
\frac{P}{P_0}=\frac{\cosh^2u_0}{\cosh^2u}.
\label{eq:ratio}
\end{equation}
The results are:

\begin{center}
\begin{tabular}{lccc}
\hline
Change & $u$ & $P$ & $P/P_0$\\
\hline
Reference & 0.941 & 0.229 & 1\\
1. $U$ fourfold & 0.470 & 0.404 & 1.76\\
2. $|\Delta E|$ doubled & 1.88 & 0.0443 & 0.193\\
3. $\gamma$ lowered by $1/4$ & 1.25 & 0.139 & 0.606\\
4. $m_{\mathrm A}$ doubled & 1.33 & 0.122 & 0.532\\
4. $m_{\mathrm B}$ doubled & 0.941 & 0.229 & 1.00\\
5. $A$ doubled, $b=0$ & 0.941 & 0.229 & 1.00\\
6. $b=R_c/2$ & 1.09 & 0.184 & 0.800\\
6. the same $b$, $A$ doubled & 1.06 & 0.192 & 0.839\\
\hline
\end{tabular}
\end{center}

Every sign agrees with the reasoning, and the sizes keep the predicted order. The gain in change 1 stays below its ceiling, and the loss in change 2 is milder than the Massey factor.

In change 5 the transition distance moves from 0.576 nm to 0.633 nm. This same shift produces the last line of the table, where $b$ is kept at 0.288 nm while $R_c$ grows.

At the closest approach of a straight path with $b=R_c/2$ the coupling is 0.949 eV, and its ratio to $\hbar\gamma v_r$ at the transition distance is 10.9. The model treats this ratio as large. Head-on paths are taken to penetrate at least as deeply in coupling relative to $\hbar\gamma v$.

\subsection{Two changes that cancel}

Equation~(\ref{eq:scaling}) contains the defect and the voltage in the combination $|\Delta E|/\sqrt U$. If the defect is doubled and the voltage is made four times as large, $u$ returns to $u_0$ and the head-on probability to $P_0$. The sheath voltage that restores the probability after a change of defect thus grows as the square of the defect. For the doubled defect it is 200 V.

Reversing the sign of $\Delta E$ at the same speed also leaves $P$ unchanged, because $P$ depends on $|\Delta E|$. Within the common-path premise, exchange that releases the energy $|\Delta E|$ and exchange that consumes it are equally probable.